**Cubic tadpole and mean atomic shift: numerical tests**

The program tests Π_ij = Φ_ijk ū_k, where Π is the cubic tadpole self-energy, Φ_ijk are the cubic force constants and ū is the leading mean displacement. For two coupled quantum modes it diagonalizes the Hamiltonian, inverts the propagator at two Matsubara frequencies, and subtracts the quartic loop and the cubic bubble. It asserts that the remainder equals the tadpole formula at both frequencies; the printed values agree to six decimals. For a ring of alternating bonds it asserts that the full tensor diagram equals the Hessian change at the shift obtained from the vibrational free energy; the relative difference is 2.1 × 10⁻⁶. Further assertions compare the shift and clamping force with classical bond integrals at low temperature, and the free stretches and static loop plus bubble with free-energy derivatives. At 350 K the clamped model chain with the mass of bismuth has an internal shift of 0.0076 Å and a tadpole optical shift of −8.3 × 10⁻⁵ eV. The output also sizes the loop, the bubble, free expansion, higher-order classical terms and transverse motion.

## Program and output

```python
# RESULT UNDER TEST
# The cubic tadpole self-energy equals the change of the harmonic force constants
# produced by the leading mean displacement of the atoms:
#   Pi_ij = Phi_ijk ubar_k,  ubar_k = -1/2 (Phi^-1)_kl Phi_lmn <u_m u_n>_0
# Phi_ij, Phi_ijk, Phi_ijkl: second, third, fourth derivatives of the potential.
# Propagator convention: D^-1(i nu) = M nu^2 + Phi + Pi.
# Example: chain with short bonds (index 0) and long bonds (index 1), fixed cell.
# k, g, h: bond derivatives v''(0), -v'''(0), v''''(0); s: lengthening of short bond.
# Energies in eV, lengths in angstrom; "hw" means hbar times angular frequency.
import numpy as np
from numpy.polynomial import Polynomial
from scipy import constants as sc
from scipy.optimize import brentq

# ---------- Part 1: two coupled quantum modes, dimensionless (hbar = mass = 1) ----------
freq = np.array([1.0, 1.37])
temp = 0.5
rays = np.array([[1.0, 0.3], [0.4, -1.0], [0.7, 0.8]])
cubic_c = np.array([0.9, 0.6, -0.5])
quartic_c = np.array([0.8, 0.5, 0.7])
phi3 = np.einsum('r,ri,rj,rk->ijk', cubic_c, rays, rays, rays)
phi4 = np.einsum('r,ri,rj,rk,rl->ijkl', quartic_c, rays, rays, rays, rays)
matsubara = [2 * np.pi * temp * n for n in (1, 3)]


def diagonalized(lam, size=22):
    """Mean displacement / lam and self-energies / lam^2 from exact eigenstates."""
    lower = np.diag(np.sqrt(np.arange(1.0, size)), 1)
    x = (lower + lower.T) / np.sqrt(2)
    one = np.eye(size)
    number = np.diag(np.arange(size) + 0.5)
    q = [np.kron(x, one) / np.sqrt(freq[0]), np.kron(one, x) / np.sqrt(freq[1])]
    ham = freq[0] * np.kron(number, one) + freq[1] * np.kron(one, number)
    for ray, c3, c4 in zip(rays, cubic_c, quartic_c):
        r = ray[0] * q[0] + ray[1] * q[1]
        r2 = r @ r
        ham = ham + lam * c3 * (r2 @ r) / 6 + lam**2 * c4 * (r2 @ r2) / 24
    energy, vec = np.linalg.eigh((ham + ham.T) / 2)
    prob = np.exp(-(energy - energy[0]) / temp)
    prob /= prob.sum()
    qe = [vec.T @ m @ vec for m in q]
    mean = np.array([np.sum(prob * np.diag(m)) for m in qe])
    gap = energy[None, :] - energy[:, None]
    selfs = []
    for nu in matsubara:
        weight = (prob[:, None] - prob[None, :]) * gap / (gap**2 + nu**2)
        prop = np.array([[np.sum(weight * a * b) for b in qe] for a in qe])
        selfs.append((np.linalg.inv(prop) - nu**2 * np.eye(2)
                      - np.diag(freq**2)) / lam**2)
    return mean / lam, np.array(selfs)


# Both scaled quantities are even in lam: remove the lam^2 error by extrapolation.
mean_a, self_a = diagonalized(0.01)
mean_b, self_b = diagonalized(0.02)
mean_exact = (4 * mean_a - mean_b) / 3
self_exact = (4 * self_a - self_b) / 3

var2 = 1 / np.tanh(freq / (2 * temp)) / (2 * freq)
mean_formula = -0.5 * np.einsum('kll,l->k', phi3, var2) / freq**2
tadpole2 = np.einsum('ijk,k->ij', phi3, mean_formula)
loop2 = 0.5 * np.einsum('ijkk,k->ij', phi4, var2)
inner = 2 * np.pi * temp * np.arange(-4000, 4001)
remainders = []
for nu, total in zip(matsubara, self_exact):
    pair = np.array([[temp * np.sum(1 / ((inner**2 + a**2) * ((nu - inner)**2 + b**2)))
                      for b in freq] for a in freq])
    bubble2 = -0.5 * np.einsum('ikl,jkl,kl->ij', phi3, phi3, pair)
    remainders.append(total - loop2 - bubble2)
scale2 = np.max(np.abs(tadpole2))
assert np.max(np.abs(mean_exact - mean_formula)) < 1e-3 * np.max(np.abs(mean_formula))
for rem in remainders:
    assert np.max(np.abs(rem - tadpole2)) < 1e-3 * scale2

# ---------- Part 2: clamped chain with alternating bonds ----------
kB = sc.k / sc.e
mass_u = 209.0
h2m = sc.hbar**2 / (mass_u * sc.atomic_mass) / (sc.e * 1e-20)   # hbar^2/M, eV A^2
k = np.array([2.4, 1.2])
a = np.array([1.2, 0.6])
g = 3 * a * k
h = 7 * a**2 * k
bond_length = np.array([3.1, 3.5])
melting_K = 540.0
T_main = 350.0
kT = kB * T_main
ksum = k.sum()
pot = [Polynomial([0, 0, k[b] / 2, -g[b] / 6, h[b] / 24]) for b in (0, 1)]
curv = [p.deriv(2) for p in pot]
hw_opt = np.sqrt(2 * h2m * ksum)

qs = 2 * np.pi * (np.arange(400) + 0.5) / 400
R = np.zeros((2, 400, 2), complex)          # bond stretch = R . (u1, u2)
R[0, :, 0], R[0, :, 1] = -1, 1
R[1, :, 0], R[1, :, 1] = np.exp(1j * qs), -1
outer = np.einsum('bqi,bqj->bqij', R.conj(), R)


def bands(kk):
    val, vec = np.linalg.eigh(kk[0] * outer[0] + kk[1] * outer[1])
    return np.sqrt(h2m * val), vec


hw, evec = bands(k)


def bond_variance(t):
    amp = h2m / np.tanh(hw / (2 * t)) / (2 * hw)
    proj = np.abs(np.einsum('bqi,qij->bqj', R, evec))**2
    return np.einsum('bqj,qj->b', proj, amp) / len(qs)


def internal_shift(t):
    x = bond_variance(t)
    return (g[0] * x[0] - g[1] * x[1]) / (2 * ksum)


def fvib(x0, x1, t):
    w, _ = bands([curv[0](x0), curv[1](x1)])
    return np.sum(w / 2 + t * np.log1p(-np.exp(-w / t))) / len(qs)


X = bond_variance(kT)
s = internal_shift(kT)
dk = np.array([-g[0] * s, g[1] * s])
free = g * X / (2 * k)
force = k[0] * s - g[0] * X[0] / 2

# Free-energy derivatives against the shift, the free stretches and the static terms
d = 1e-3
s_from_F = -(fvib(d, -d, kT) - fvib(-d, d, kT)) / (2 * d) / ksum
free_from_F = np.array([-(fvib(d, 0, kT) - fvib(-d, 0, kT)) / (2 * d * k[0]),
                        -(fvib(0, d, kT) - fvib(0, -d, kT)) / (2 * d * k[1])])
assert abs(s_from_F / s - 1) < 1e-3
assert np.max(np.abs(free_from_F / free - 1)) < 1e-3


def bubble(z, t):
    """Cubic bubble for the zone-centre internal coordinate at complex energy z."""
    deriv = -g[0] * outer[0] + g[1] * outer[1]
    W = np.abs(np.einsum('qij,qik,qkl->qjl', evec.conj(), deriv, evec))**2
    occ = 1 / np.expm1(hw / t)
    total = 0
    for i in (0, 1):
        for j in (0, 1):
            wi, wj, ni, nj = hw[:, i], hw[:, j], occ[:, i], occ[:, j]
            part = 2 * (1 + ni + nj) * (wi + wj) / ((wi + wj)**2 - z**2)
            if i != j:
                part = part + 2 * (nj - ni) * (wi - wj) / ((wi - wj)**2 - z**2)
            elif z == 0:
                part = part + 1 / (2 * t * np.sinh(wi / (2 * t))**2)
            total = total - 0.5 * np.mean(W[:, i, j] * h2m**2 * part / (4 * wi * wj))
    return total


loop = 0.5 * np.sum(h * X)
static_bubble = bubble(0, kT)
d2 = 2e-3
F2 = (fvib(d2, -d2, kT) - 2 * fvib(0, 0, kT) + fvib(-d2, d2, kT)) / d2**2
assert abs(F2 - loop - static_bubble) < 2e-3 * loop
to_shift = hw_opt / (2 * ksum)              # stiffness change -> optical energy change
shell = [bubble(hw_opt * (1 + 1j * eta), kT) for eta in (0.10, 0.05)]

# Finite ring: complete tensor diagram against Hessian at the free-energy shift
cells = 6
atoms = 2 * cells
B = np.zeros((atoms, atoms))
for n in range(atoms):
    B[n, n], B[n, (n + 1) % atoms] = -1, 1


def ring_hessian(u):
    x = B @ u
    return B.T @ np.diag([curv[n % 2](x[n]) for n in range(atoms)]) @ B


def ring_energy(u):
    x = B @ u
    return sum(pot[n % 2](x[n]) for n in range(atoms))


def ring_fvib(u):
    w = np.sqrt(h2m * np.linalg.eigvalsh(ring_hessian(u))[1:])
    return np.sum(w / 2 + kT * np.log1p(-np.exp(-w / kT)))


H0 = ring_hessian(np.zeros(atoms))
eye = np.eye(atoms)
third = np.stack([(ring_hessian(0.01 * e) - ring_hessian(-0.01 * e)) / 0.02
                  for e in eye], axis=2)
stiff, modes = np.linalg.eigh(H0)
w_ring = np.sqrt(h2m * stiff[1:])
amp_ring = h2m / np.tanh(w_ring / (2 * kT)) / (2 * w_ring)
third_mode = np.einsum('ijk,kl->ijl', third, modes)
drive = 0.5 * np.einsum('im,jm,m,ijl->l', modes[:, 1:], modes[:, 1:], amp_ring, third_mode)
assert abs(drive[0]) < 1e-8 * np.max(np.abs(drive))     # no drive on rigid translation
tad_ring = np.einsum('ijl,l->ij', third_mode[:, :, 1:], -drive[1:] / stiff[1:])
pattern = np.where(np.arange(atoms) % 2 == 0, -0.5, 0.5)
slope = (ring_fvib(d * pattern) - ring_fvib(-d * pattern)) / (2 * d)
bend = (ring_energy(d * pattern) + ring_energy(-d * pattern)) / d**2
s_ring = -slope / bend
dH = (ring_hessian(s_ring * pattern) - ring_hessian(-s_ring * pattern)) / 2
ring_error = np.max(np.abs(dH - tad_ring)) / np.max(np.abs(dH))
assert ring_error < 1e-3
top = np.linalg.eigvalsh(H0 + tad_ring)[-1]
opt_numeric = np.sqrt(h2m * top) - hw_opt
opt_linear = (g[1] - g[0]) * s_ring * to_shift
assert abs(opt_numeric / opt_linear - 1) < 0.02         # linearization error only

# Exact classical statistics of a long chain held at fixed total length
grid = np.linspace(-2, 2, 8001)


def mean_stretch(b, f, t):
    expo = -(pot[b](grid) - f * grid) / t
    wgt = np.exp(expo - expo.max())
    return np.sum(grid * wgt) / np.sum(wgt)


def classical_exact(t):
    f = brentq(lambda y: mean_stretch(0, y, t) + mean_stretch(1, y, t),
               -0.3, 0.3, xtol=1e-15)
    return mean_stretch(0, f, t), f


def classical_leading(t):
    sc_ = t * (g[0] / k[0] - g[1] / k[1]) / (2 * ksum)
    return sc_, k[0] * sc_ - g[0] * t / (2 * k[0])


low, mid = kB * 5, kB * 20
err_low = np.abs(np.array(classical_exact(low)) / np.array(classical_leading(low)) - 1)
err_mid = np.abs(np.array(classical_exact(mid)) / np.array(classical_leading(mid)) - 1)
assert np.all(err_low < 5e-3) and np.all(err_low < 0.5 * err_mid)
s_cl_exact, f_cl_exact = classical_exact(kT)
s_cl_lead, f_cl_lead = classical_leading(kT)

# Transverse motion: each of two directions is given the longitudinal bond variance
s_trans = -(k[0] * X[0] / bond_length[0] - k[1] * X[1] / bond_length[1]) / ksum

bohr = sc.physical_constants['Bohr radius'][0] * 1e10
hartree = sc.physical_constants['Hartree energy in eV'][0]

print("TWO-MODE TEST (dimensionless), frequencies", freq, "temperature", temp)
print("mean displacement / lambda, diagonalized:", np.round(mean_exact, 6))
print("mean displacement / lambda, formula     :", np.round(mean_formula, 6))
for n, rem in zip((1, 3), remainders):
    print(f"remainder 11,12,22 at Matsubara n={n}: "
          f"{rem[0, 0]:.6f} {rem[0, 1]:.6f} {rem[1, 1]:.6f}")
print(f"tadpole formula 11,12,22          : "
      f"{tadpole2[0, 0]:.6f} {tadpole2[0, 1]:.6f} {tadpole2[1, 1]:.6f}")
print("CHAIN INPUTS (short bond, long bond)")
print(f"atomic mass {mass_u:.0f} u; temperature {T_main:.0f} K; kT {kT:.5f} eV")
print("k (eV/A^2):", k, " a (1/A):", a)
print("g=3ak (eV/A^3):", np.round(g, 3), " h=7a^2k (eV/A^4):", np.round(h, 3))
print("rough bond lengths (A):", bond_length)
print(f"hbar^2/M: {h2m:.4e} eV A^2; optical energy: {hw_opt:.6f} eV")
print("CHAIN RESULTS at the main temperature")
print("bond variances X (A^2):", np.round(X, 6))
print(f"internal shift s: {s:.6f} A = {s / bohr:.6f} bohr")
print(f"internal shift from free energy: {s_from_F:.6f} A")
print("force-constant changes (eV/A^2):", np.round(dk, 6))
print("same (hartree/bohr^2):", np.round(dk * bohr**2 / hartree, 7))
print(f"sum of changes (tadpole stiffness): {dk.sum():.6f} eV/A^2")
print(f"tadpole optical shift: {dk.sum() * to_shift:.4e} eV, "
      f"{100 * dk.sum() / (2 * ksum):.3f} percent")
print(f"mean bond force when clamped: {force:.5f} eV/A (negative: compression)")
print(f"ring of {cells} cells: s {s_ring:.6f} A, relative tensor error {ring_error:.1e}")
print("TEMPERATURE TABLE: T (K), s (A), tadpole optical shift (eV)")
for T in (0, 100, 200, 350, 450):
    st = internal_shift(kB * max(T, 1e-3))
    print(f"{T:4d}  {st:.6f}  {(g[1] - g[0]) * st * to_shift:.4e}")
print("EFFECTS OUTSIDE THE TADPOLE, at the main temperature")
print(f"quartic loop: {loop:.5f} eV/A^2, optical shift {loop * to_shift:.4e} eV")
print(f"static bubble: {static_bubble:.5f} eV/A^2")
for eta, val in zip((0.10, 0.05), shell):
    print(f"bubble at optical energy, broadening {eta:.2f} of it: "
          f"shift {val.real * to_shift:.3e} eV")
print("free-cell stretches (A):", np.round(free, 6))
print(f"free expansion from potential minimum: "
      f"{100 * free.sum() / bond_length.sum():.3f} percent")
print(f"free-cell optical shift by mean positions: "
      f"{-np.sum(g * free) * to_shift:.4e} eV")
print(f"classical s: leading {s_cl_lead:.6f} A, all orders {s_cl_exact:.6f} A")
print(f"classical force: leading {f_cl_lead:.5f}, all orders {f_cl_exact:.5f} eV/A")
print(f"stiffness term quadratic in s: {0.5 * h.sum() * s**2:.2e} eV/A^2")
print(f"estimated change of s by transverse motion: {s_trans:.2e} A")
print(f"temperature / rough melting temperature ({melting_K:.0f} K): "
      f"{T_main / melting_K:.2f}")
print("done: every assertion held")
```

It prints:

```
TWO-MODE TEST (dimensionless), frequencies [1.   1.37] temperature 0.5
mean displacement / lambda, diagonalized: [-0.271886  0.095873]
mean displacement / lambda, formula     : [-0.271886  0.095873]
remainder 11,12,22 at Matsubara n=1: -0.210619 0.015281 -0.106111
remainder 11,12,22 at Matsubara n=3: -0.210619 0.015281 -0.106111
tadpole formula 11,12,22          : -0.210619 0.015281 -0.106111
CHAIN INPUTS (short bond, long bond)
atomic mass 209 u; temperature 350 K; kT 0.03016 eV
k (eV/A^2): [2.4 1.2]  a (1/A): [1.2 0.6]
g=3ak (eV/A^3): [8.64 2.16]  h=7a^2k (eV/A^4): [24.192  3.024]
rough bond lengths (A): [3.1 3.5]
hbar^2/M: 2.0001e-05 eV A^2; optical energy: 0.012000 eV
CHAIN RESULTS at the main temperature
bond variances X (A^2): [0.012677 0.025244]
internal shift s: 0.007639 A = 0.014436 bohr
internal shift from free energy: 0.007639 A
force-constant changes (eV/A^2): [-0.066004  0.016501]
same (hartree/bohr^2): [-0.0006792  0.0001698]
sum of changes (tadpole stiffness): -0.049503 eV/A^2
tadpole optical shift: -8.2507e-05 eV, -0.688 percent
mean bond force when clamped: -0.03643 eV/A (negative: compression)
ring of 6 cells: s 0.007639 A, relative tensor error 2.1e-06
TEMPERATURE TABLE: T (K), s (A), tadpole optical shift (eV)
   0  0.001546  -1.6695e-05
 100  0.002493  -2.6923e-05
 200  0.004482  -4.8401e-05
 350  0.007639  -8.2507e-05
 450  0.009772  -1.0554e-04
EFFECTS OUTSIDE THE TADPOLE, at the main temperature
quartic loop: 0.19151 eV/A^2, optical shift 3.1919e-04 eV
static bubble: -0.24430 eV/A^2
bubble at optical energy, broadening 0.10 of it: shift -3.095e-04 eV
bubble at optical energy, broadening 0.05 of it: shift -3.472e-04 eV
free-cell stretches (A): [0.022819 0.02272 ]
free expansion from potential minimum: 0.690 percent
free-cell optical shift by mean positions: -4.1039e-04 eV
classical s: leading 0.007540 A, all orders 0.007254 A
classical force: leading -0.03619, all orders -0.03546 eV/A
stiffness term quadratic in s: 7.94e-04 eV/A^2
estimated change of s by transverse motion: -3.22e-04 A
temperature / rough melting temperature (540 K): 0.65
done: every assertion held
```
